# Uniform Screening Charge and the Lany-Zunger Reduction of the Point-Charge Correction: verification in Python

```python
"""
Result under test: for a charge q in a simple cubic cell of side L and
permittivity eps, inserting a uniform screening charge in the third-order
Makov-Payne term gives the Lany-Zunger correction
   E_LZ = [1 - pi/(3 alpha) (1 - 1/eps)] alpha q^2 / (2 eps L).
alpha: Madelung constant of a point charge in a neutralizing background.
psi: periodic potential of a unit charge, with zero cell average.
The program also tests whether this is the true 1/L energy of a dielectric
supercell; it is not: with cell-average alignment the full term is correct.
Reduced units: Gaussian electrostatics, L = 1 or lattice spacing = 1.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import dblquad
from scipy.special import erfc

PI = np.pi


def integer_vectors(m):
    return np.array(list(itertools.product(range(-m, m + 1), repeat=3)), float)


def screened_madelung(eps_diag, width=2.0):
    """Madelung constant divided by permittivity, for a diagonal tensor."""
    eps = np.array(eps_diag, float)
    eta = width * np.sqrt(eps.mean())
    det = np.prod(eps)
    v = integer_vectors(5)
    v = v[np.sum(v**2, axis=1) > 0]
    g2 = np.sum((2 * PI * v)**2 * eps, axis=1)
    s = np.sqrt(np.sum(v**2 / eps, axis=1))
    total = np.sum(4 * PI / g2 * np.exp(-g2 / (4 * eta**2)))
    total += np.sum(erfc(eta * s) / (np.sqrt(det) * s))
    total -= 2 * eta / np.sqrt(PI * det) + PI / eta**2
    return -total


def psi(points, eta=2.0):
    """Periodic potential of a unit charge at the origin, L = 1."""
    p = np.atleast_2d(points)
    value = np.full(len(p), -PI / eta**2)
    for shift in integer_vectors(2):
        d = np.sqrt(np.sum((p - shift)**2, axis=1))
        value += erfc(eta * d) / d
    for g in 2 * PI * integer_vectors(3):
        g2 = g @ g
        if g2 > 0:
            value += 4 * PI / g2 * np.exp(-g2 / (4 * eta**2)) * np.cos(p @ g)
    return value


# Madelung constant and the parabolic part of the periodic potential
alpha = screened_madelung([1, 1, 1])
assert abs(alpha - screened_madelung([1, 1, 1], 1.6)) < 1e-9
h = 0.02
laplacian = 6 * (psi([[h, 0, 0]])[0] - 1 / h + alpha) / h**2
assert abs(laplacian / (4 * PI) - 1) < 2e-3   # finite-difference error h^2

# Gauss-Legendre points in one octant of the cell; all integrands are even
x, w = np.polynomial.legendre.leggauss(10)
x, w = 0.25 * (x + 1), 0.25 * w
octant = np.array(list(itertools.product(x, repeat=3)))
weight = 8 * np.prod(np.array(list(itertools.product(w, repeat=3))), axis=1)
r2 = np.sum(octant**2, axis=1)
second_moment = np.sum(weight * r2)
fraction_numeric = (laplacian / 6) * second_moment / (alpha / 2)
fraction = PI / (3 * alpha)
assert abs(fraction_numeric / fraction - 1) < 2e-3

# A uniform charge does not interact with the complete periodic potential
coulomb_mean = 1.5 * dblquad(lambda b, a: 1 / np.sqrt(a*a + b*b + 0.25),
                             -0.5, 0.5, -0.5, 0.5)[0]
regular = psi(octant) - 1 / np.sqrt(r2)
regular_mean = np.sum(weight * regular)
cell_mean = coulomb_mean + regular_mean
assert abs(cell_mean) < 1e-5
parabola_mean = 2 * PI / 3 * second_moment
harmonic_mean = regular_mean + alpha - parabola_mean

# Third-order term for a localized, non-Gaussian charge
charges, sigmas = np.array([1.5, -0.5]), np.array([0.09, 0.06])
g2 = np.sum((2 * PI * integer_vectors(16))**2, axis=1)
g2 = g2[g2 > 0]
rho = sum(c * np.exp(-g2 * s**2 / 2) for c, s in zip(charges, sigmas))
periodic_energy = 0.5 * np.sum(4 * PI / g2 * rho**2)
isolated_energy = sum(ci * cj / np.sqrt(2 * PI * (si**2 + sj**2))
                      for ci, si in zip(charges, sigmas)
                      for cj, sj in zip(charges, sigmas))
local_moment = np.sum(charges * 3 * sigmas**2)
shift_direct = periodic_energy - isolated_energy
shift_formula = -alpha / 2 + 2 * PI * local_moment / 3
assert abs(shift_direct - shift_formula) < 1e-6

# Mean potential outside the inscribed sphere
R = 0.5
inside = 2*PI*R**2 - alpha*4*PI*R**3/3 + 8*PI**2*R**5/15
outer_mean = -inside / (1 - 4 * PI * R**3 / 3)
mid = (np.arange(26) + 0.5) / 52
grid = np.array(list(itertools.product(mid, repeat=3)))
grid = grid[np.sum(grid**2, axis=1) > R**2]
outer_direct = np.mean(psi(grid))
assert abs(outer_direct - outer_mean) < 3e-3   # stepped sphere surface


def dipole_supercell(n, polarizability, eta=2.0):
    """Unit charge at an interstitial site among n^3 polarizable dipoles."""
    m = np.array(list(itertools.product(range(n), repeat=3)))
    m = np.where(m > n // 2, m - n, m)
    k = 2 * PI * m[np.any(m != 0, axis=1)] / n
    site = np.array([0.5, 0.5, 0.5])
    tensor = np.zeros((len(k), 3, 3), complex)
    field = np.zeros((len(k), 3), complex)
    for g in 2 * PI * integer_vectors(3):
        kg = k + g
        kk = np.sum(kg**2, axis=1)
        f = 4 * PI * np.exp(-kk / (4 * eta**2)) / kk
        tensor -= f[:, None, None] * kg[:, :, None] * kg[:, None, :]
        field -= 1j * kg * (f * np.exp(-1j * (kg @ site)))[:, None]

    def radial(d):
        gauss = np.exp(-(eta * d)**2) / np.sqrt(PI)
        b = erfc(eta * d) / d**3 + 2 * eta * gauss / d**2
        return b, (3 * b + 4 * eta**3 * gauss) / d**2

    for lattice in integer_vectors(3):
        phase = np.exp(-1j * (k @ lattice))
        if np.any(lattice != 0):
            b, c = radial(np.linalg.norm(lattice))
            block = c * np.outer(lattice, lattice) - b * np.eye(3)
            tensor += phase[:, None, None] * block
        away = lattice - site
        field += phase[:, None] * away * radial(np.linalg.norm(away))[0]
    tensor += 4 * eta**3 / (3 * np.sqrt(PI)) * np.eye(3)
    matrix = np.eye(3) / polarizability - tensor
    assert np.linalg.eigvalsh(matrix).min() > 0   # stable dielectric
    dipole = np.linalg.solve(matrix, field[:, :, None])[:, :, 0]
    energy = -0.5 * np.sum(field.conj() * dipole).real / n**3
    line = (np.abs(k[:, 1]) < 1e-9) & (np.abs(k[:, 2]) < 1e-9)
    planes = np.array([np.sum(dipole[line, 0] * np.exp(1j * k[line, 0] * j))
                       for j in range(n)]).real / n
    return energy - alpha / (2 * n), planes


# Microscopic dielectric: permittivity set through Clausius-Mossotti
eps_test = 4.0
pol = 3 / (4 * PI) * (eps_test - 1) / (eps_test + 2)
small_sizes, sizes = (4, 6, 8, 10), (8, 12, 16, 20)
runs = {n: dipole_supercell(n, pol) for n in sorted({*small_sizes, *sizes})}


def image_factor(widths):
    """Measured 1/n coefficient, relative to the full image term."""
    design = np.array([[1, 1 / n, 1 / n**3, 1 / n**5] for n in widths])
    slope = np.linalg.solve(design, [runs[n][0] for n in widths])[1]
    return -slope / (alpha / (2 * eps_test))


small_factor = image_factor(small_sizes)     # shown for comparison only
measured_factor = image_factor(sizes)
reduced_factor = 1 - fraction * (1 - 1 / eps_test)
assert abs(measured_factor - 1) < 5e-3   # higher powers of 1/n are dropped
assert abs(measured_factor - reduced_factor) > 0.2
far = np.array([3, 4, 5])
plane_direct = runs[sizes[-1]][1][far]
plane_formula = (1 - 1 / eps_test) * (0.5 - (far - 0.5) / sizes[-1])
assert np.max(np.abs(plane_direct - plane_formula)) < 1e-3
uniform_charge = -(plane_direct[2] - plane_direct[0]) / 2 * sizes[-1]

# Worked example: rough values for a cubic HfO2-like gate dielectric
coulomb = sc.e / (4 * PI * sc.epsilon_0) * 1e9      # eV nm
q, a0, eps_el, eps_static = 2, 0.51, 5.0, 25.0
L = 2 * a0


def corrections(length, eps):
    full = alpha * q**2 * coulomb / (2 * eps * length)
    return full, full * (1 - fraction * (1 - 1 / eps))


full, reduced = corrections(L, eps_el)
ewald_full = q**2 * coulomb * screened_madelung([eps_el] * 3) / (2 * L)
assert abs(full - ewald_full) < 1e-8
gap = full - reduced
alignment = -outer_mean * q**2 * coulomb / (eps_el * L)
full_static, reduced_static = corrections(L, eps_static)
align_static = -outer_mean * q**2 * coulomb / (eps_static * L)

# Sizes of neglected effects, from rough inputs
eps_z = 4.5
aniso = q**2 * coulomb * screened_madelung([eps_el, eps_el, eps_z]) / (2 * L)
aniso_check = screened_madelung([eps_el, eps_el, eps_z], 1.7)
assert abs(aniso - q**2 * coulomb * aniso_check / (2 * L)) < 1e-7
radius = 0.12
finite_size = 2*PI * q**2 * coulomb * radius**2 / (3 * eps_el * L**3)
eps_error = full - corrections(L, 1.1 * eps_el)[0]
local_field = q * coulomb / (eps_el * (L / 2)**2) * 10     # MV/cm
breakdown = 5.0
depth = 2.0
kappa = np.sqrt(2 * sc.m_e * depth * sc.e) / sc.hbar * 1e-9
tunnelling = np.exp(-kappa * L)
anneal = 1000.0
population = np.exp(gap * sc.e / (sc.k * anneal))

print(f"Madelung constant alpha: {alpha:.6f} (no unit)")
print(f"Laplacian of regular potential / 4 pi: {laplacian/(4*PI):.5f}")
print(f"mean r^2 over cube / L^2: {second_moment:.6f}")
print(f"fraction pi/(3 alpha): {fraction:.5f}")
print(f"same fraction from numerical potential: {fraction_numeric:.5f}")
print("Cell averages of the pieces of psi, in 1/L:")
print(f"  1/r: {coulomb_mean:.5f}; constant: {-alpha:.5f}")
print(f"  parabola: {parabola_mean:.5f}; harmonics: {harmonic_mean:.5f}")
print(f"  sum: {abs(cell_mean):.1e} in size")
print(f"Localized charge, second moment: {local_moment:.5f} q L^2")
print(f"  energy shift, direct: {shift_direct:.6f} q^2/L")
print(f"  energy shift, formula: {shift_formula:.6f} q^2/L")
print(f"Mean psi outside inscribed sphere: {outer_mean:.5f} 1/L")
print(f"  same from grid: {outer_direct:.5f} 1/L")
print(f"Dipole lattice, permittivity: {eps_test:.1f}")
for n in sizes:
    print(f"  cell side {n} spacings: energy {runs[n][0]:.6f} q^2/spacing")
print(f"  measured factor on alpha q^2/(2 eps L): {measured_factor:.5f}")
print(f"  same fit, cells of 4 to 10 spacings: {small_factor:.5f}")
print(f"  Lany-Zunger factor: {reduced_factor:.5f}")
for j, pd, pf in zip(far, plane_direct, plane_formula):
    print(f"  plane at {j-0.5:.1f} spacings: dipole {pd:.5f},"
          f" uniform-charge law {pf:.5f} q")
print(f"  uniform screening charge from planes: {uniform_charge:.5f} q")
print(f"Example: q = +{q} e, a = {a0:.2f} nm, L = {L:.2f} nm")
print(f"  electronic permittivity: {eps_el:.1f}; static: {eps_static:.1f}")
print(f"  e^2/(4 pi eps0): {coulomb:.5f} eV nm")
print(f"  full correction: {full:.4f} eV")
print(f"  Lany-Zunger factor: {reduced/full:.4f}")
print(f"  reduced correction: {reduced:.4f} eV = {reduced*sc.e:.3e} J")
print(f"  full minus reduced: {gap:.4f} eV")
print(f"  resulting shift of (2+/0) level: {gap/q:.4f} eV")
print(f"  outer-region alignment: {alignment:.4f} eV")
print(f"  reduced plus alignment: {reduced+alignment:.4f} eV")
print(f"  its excess over full: {reduced+alignment-full:.4f} eV")
for cells in (3, 4):
    f_big, r_big = corrections(cells * a0, eps_el)
    print(f"  L = {cells*a0:.2f} nm: full {f_big:.4f}, reduced {r_big:.4f} eV")
print(f"Relaxed ions: full {full_static:.4f}, reduced {reduced_static:.4f} eV")
print(f"  reduced plus alignment: {reduced_static+align_static:.4f} eV")
print(f"Anisotropy, eps_z = {eps_z:.1f}: full changes {aniso-full:.4f} eV")
print(f"Defect radius {radius:.2f} nm: third-order term {finite_size:.4f} eV")
print(f"Permittivity 10 % higher: full falls by {eps_error:.4f} eV")
print(f"Isolated-defect field at L/2: {local_field:.1f} MV/cm")
print(f"  rough breakdown field: {breakdown:.1f} MV/cm")
print(f"Image tunnelling, depth {depth:.1f} eV: exp(-kappa L) ="
      f" {tunnelling:.1e}")
print(f"Population factor of the difference at {anneal:.0f} K:"
      f" {population:.0f}")
print("finished without a failed check")
```

Running it gives:

```
Madelung constant alpha: 2.837297 (no unit)
Laplacian of regular potential / 4 pi: 1.00059
mean r^2 over cube / L^2: 0.250000
fraction pi/(3 alpha): 0.36908
same fraction from numerical potential: 0.36930
Cell averages of the pieces of psi, in 1/L:
  1/r: 2.38008; constant: -2.83730
  parabola: 0.52360; harmonics: -0.06638
  sum: 1.3e-13 in size
Localized charge, second moment: 0.03105 q L^2
  energy shift, direct: -1.353618 q^2/L
  energy shift, formula: -1.353618 q^2/L
Mean psi outside inscribed sphere: -0.52410 1/L
  same from grid: -0.52483 1/L
Dipole lattice, permittivity: 4.0
  cell side 8 spacings: energy -0.811559 q^2/spacing
  cell side 12 spacings: energy -0.797529 q^2/spacing
  cell side 16 spacings: energy -0.790309 q^2/spacing
  cell side 20 spacings: energy -0.785934 q^2/spacing
  measured factor on alpha q^2/(2 eps L): 1.00048
  same fit, cells of 4 to 10 spacings: 1.01908
  Lany-Zunger factor: 0.72319
  plane at 2.5 spacings: dipole 0.28122, uniform-charge law 0.28125 q
  plane at 3.5 spacings: dipole 0.24375, uniform-charge law 0.24375 q
  plane at 4.5 spacings: dipole 0.20625, uniform-charge law 0.20625 q
  uniform screening charge from planes: 0.74975 q
Example: q = +2 e, a = 0.51 nm, L = 1.02 nm
  electronic permittivity: 5.0; static: 25.0
  e^2/(4 pi eps0): 1.43996 eV nm
  full correction: 1.6022 eV
  Lany-Zunger factor: 0.7047
  reduced correction: 1.1291 eV = 1.809e-19 J
  full minus reduced: 0.4731 eV
  resulting shift of (2+/0) level: 0.2365 eV
  outer-region alignment: 0.5919 eV
  reduced plus alignment: 1.7210 eV
  its excess over full: 0.1188 eV
  L = 1.53 nm: full 1.0681, reduced 0.7527 eV
  L = 2.04 nm: full 0.8011, reduced 0.5646 eV
Relaxed ions: full 0.3204, reduced 0.2069 eV
  reduced plus alignment: 0.3253 eV
Anisotropy, eps_z = 4.5: full changes 0.0557 eV
Defect radius 0.12 nm: third-order term 0.0327 eV
Permittivity 10 % higher: full falls by 0.1457 eV
Isolated-defect field at L/2: 22.1 MV/cm
  rough breakdown field: 5.0 MV/cm
Image tunnelling, depth 2.0 eV: exp(-kappa L) = 6.2e-04
Population factor of the difference at 1000 K: 242
finished without a failed check
```
